\section*{Relativistic lowering of the dipole polarizability of one-electron ions}

\section{The problem}

One electron is bound to a fixed point nucleus of charge $Z$ in a weak, uniform, static electric field $F$ along $z$. Atomic units are used in the algebra, and $c\simeq137.036$ is the speed of light. The polarizability $\alpha$ of the ground state is defined by
\begin{equation}
E(F)=E(0)-\tfrac12\alpha F^2+\dots
\label{def}
\end{equation}
Schrödinger's equation gives $\alpha=9/(2Z^4)$. Solve the radial Dirac response equations, show that relativity lowers $\alpha$ by a relative amount of order $a^2$, where $a=Z/c<1$, and find the coefficient of $a^2$.

In a field the level can decay by tunnelling, so $\alpha$ means the second-order coefficient of perturbation theory. The nucleus does not move, has no size, and radiative effects are absent; these omissions are sized at the end.

\section{A tempting solution}

Since a polarizability is a squared dipole length divided by an energy, write
\begin{equation}
\alpha=\frac{2\langle z^2\rangle}{D},
\label{closure}
\end{equation}
where $D$ is a mean excitation energy. Without relativity $\langle z^2\rangle=1/Z^2$, so $\alpha=9/(2Z^4)$ requires $D=4Z^2/9$.

The Dirac ground state has the radial density $r^{2\gamma}e^{-2Zr}$ with $\gamma=\sqrt{1-a^2}$, as derived below. It is spherical, so
\begin{equation}
\langle z^2\rangle=\frac{\langle r^2\rangle}{3}=\frac{(2\gamma+1)(2\gamma+2)}{12Z^2}
=\frac1{Z^2}\left(1-\frac{7}{12}a^2+\dots\right).
\label{contraction}
\end{equation}
The last step uses $\gamma=1-a^2/2+\dots$ and the logarithmic derivative $2/3+2/4=7/6$ at $\gamma=1$. The orbital contracts. With $D=4Z^2/9$ the conclusion is
\begin{equation}
\alpha\stackrel{?}{=}\frac{9}{2Z^4}\left(1-\frac{7}{12}a^2\right).
\label{wrong}
\end{equation}

\section{The fault}

The sign and the order are right, but the coefficient is wrong. Equation (\ref{closure}) defines $D$; it does not determine it. Keeping $D$ at its nonrelativistic value assumes that this average has no change of relative order $a^2$. Yet the level energies from which it is formed do change at that order. For example, the binding energy is $Z^2/(1+\gamma)=(Z^2/2)(1+a^2/4+\dots)$, a change of the same order as the contraction.

Scaling $D$ with the binding energy does not repair the argument. It would give the coefficient $7/12+1/4=5/6$, but nothing makes $D$, an average over the whole spectrum, proportional to the binding energy. The response itself has to be found.

\section{The right solution}

\subsection{Radial equations and ground state}

With the rest energy subtracted, the Hamiltonian has $-Z/r$ in its upper diagonal block, $-Z/r-2c^2$ in its lower one, and $c\,\boldsymbol\sigma\cdot\mathbf p$ off the diagonal. Write
\begin{equation}
\psi=\frac1r\begin{pmatrix}P(r)\,\Omega_\kappa\\ iQ(r)\,\Omega_{-\kappa}\end{pmatrix},
\end{equation}
where $\kappa=-1,1,-2$ labels $s_{1/2},p_{1/2},p_{3/2}$. The spherical spinors obey $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$ and $\sigma_r\Omega_\kappa=-\Omega_{-\kappa}$. From $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$ it follows that
\begin{equation}
\boldsymbol\sigma\cdot\mathbf p\,\frac Pr\Omega_\kappa=\frac ir\left(P'+\frac{\kappa P}{r}\right)\Omega_{-\kappa},
\end{equation}
and, with $\kappa\to-\kappa$, the lower component contributes $(-Q'+\kappa Q/r)\Omega_\kappa/r$ to the upper equation.

Scale by $x=Zr$, $P\propto p$, $Q\propto aq$ and energy $=Z^2e$. Dividing the upper equation by $Z^2$ and the lower by $cZ$ gives, for a level without the external field,
\begin{align}
\left(-e-\frac1x\right)p-q'+\frac{\kappa q}{x}&=0,\\
p'+\frac{\kappa p}{x}-\left(2+a^2e+\frac{a^2}{x}\right)q&=0.
\end{align}
For $\kappa=-1$ try $p_0=Nx^\gamma e^{-x}$ and $q_0=-sp_0$. In the upper equation the $1/x$ terms require $s(1+\gamma)=1$ and the constants require $e=-s$. In the lower one the $1/x$ terms require $a^2s=1-\gamma$, hence $\gamma^2=1-a^2$; the constants then cancel, because $2-a^2s=1+\gamma=1/s$. Thus
\begin{equation}
s=\frac1{1+\gamma},\qquad e=-s,\qquad a^2s=1-\gamma .
\end{equation}
The density is $p_0^2+a^2q_0^2=[1+(1-\gamma)s]p_0^2=2s\,p_0^2$. Normalized to one, it has the moments
\begin{equation}
\mu_k=2s\int_0^\infty x^kp_0^2\,dx=\frac{(2\gamma+1)(2\gamma+2)\cdots(2\gamma+k)}{2^k}.
\label{moments}
\end{equation}
The case $k=2$ confirms (\ref{contraction}).

\subsection{The response equations}

The electron has charge $-1$, so the perturbation is $+Fz$. Its first-order energy vanishes by parity. The first-order state $F\psi_1$ obeys
\begin{equation}
(H-E)\psi_1=-z\psi_0,\qquad \alpha=-2\langle\psi_0|z|\psi_1\rangle .
\end{equation}
The second relation compares the second-order energy $F^2\langle\psi_0|z|\psi_1\rangle$ with (\ref{def}).

For $m=1/2$, $\cos\theta\,Y_{00}\chi_\uparrow=Y_{10}\chi_\uparrow/\sqrt3$. The state $Y_{10}\chi_\uparrow$ has weight $2/3$ in $p_{3/2}$ and $1/3$ in $p_{1/2}$. The squared coefficients of $\cos\theta\,\Omega_{-1}$ are therefore $2/9$ and $1/9$. Since $\sigma_r$ commutes with $\cos\theta$ and turns every $\Omega_\kappa$ into $-\Omega_{-\kappa}$, the lower components have the same coefficients.

Take out these coefficients and a factor $Z^{-3}$, of which $Z^{-1}$ comes from $z$ and $Z^{-2}$ from the energy. In each channel
\begin{align}
\left(s-\frac1x\right)p-q'+\frac{\kappa q}{x}&=-xp_0,
\label{r1}\\
p'+\frac{\kappa p}{x}-\left(\frac1s+\frac{a^2}{x}\right)q&=(1-\gamma)xp_0,
\label{r2}
\end{align}
where the last source is $-a^2xq_0$. The remaining dipole integral supplies another $Z^{-1}$, so
\begin{equation}
\alpha Z^4=\frac29T_1+\frac49T_2,\qquad
T=-\int_0^\infty x(p_0p+a^2q_0q)\,dx,
\label{sumT}
\end{equation}
with $T_1$ for $\kappa=1$ and $T_2$ for $\kappa=-2$.

The ground state satisfies $p_0+q_0/s=0$, which suggests the new functions
\begin{equation}
p=F+G,\qquad q=-s(F-G)
\end{equation}
(from here on $F(x)$ is a radial function, not the field). Equation (\ref{r1}) divided by $s$, and (\ref{r2}), become
\begin{align*}
F+G-\frac{(1+\gamma)(F+G)}x+F'-G'-\frac{\kappa(F-G)}x&=-(1+\gamma)xp_0,\\
F'+G'+\frac{\kappa(F+G)}x+F-G+\frac{(1-\gamma)(F-G)}x&=(1-\gamma)xp_0 .
\end{align*}
Half their sum, and half the second minus the first, are
\begin{align}
F'+F-\frac{\gamma F}{x}+\frac{(\kappa-1)G}{x}&=-\gamma xp_0,
\label{F}\\
G'-G+\frac{\gamma G}{x}+\frac{(\kappa+1)F}{x}&=xp_0 .
\label{G}
\end{align}
In $T$, $a^2q_0q=(1-\gamma)s\,p_0(F-G)$. The factors $1+(1-\gamma)s=2s$ and $1-(1-\gamma)s=2s\gamma$ then give
\begin{equation}
T=-2s\int_0^\infty xp_0(F+\gamma G)\,dx .
\label{T}
\end{equation}

\subsection{The $p_{1/2}$ channel}

For $\kappa=1$, $G$ drops out of (\ref{F}). Put $F=p_0\varphi$ and $G=p_0g$, and use $p_0'/p_0=\gamma/x-1$. Then $\varphi'=-\gamma x$, so $\varphi=\varphi_0-\gamma x^2/2$, and (\ref{G}) becomes
\begin{equation}
g'-2g+\frac{2\gamma g}{x}=(1+\gamma)x-\frac{2\varphi_0}{x}.
\end{equation}
With $g=g_0+g_1x$, the powers $x$, $1$ and $1/x$ give in turn
\begin{equation}
g_1=-\frac{1+\gamma}2,\qquad g_0=\frac{(1+2\gamma)g_1}{2},\qquad \varphi_0=-\gamma g_0 .
\end{equation}
This is the sole acceptable solution. The difference of two solutions, with constant $\Delta\varphi_0$, obeys $(x^{2\gamma}e^{-2x}\Delta g)'=-2\Delta\varphi_0\,x^{2\gamma-1}e^{-2x}$. Integrated over all $x$, the left side vanishes for regular, decaying states, so $\Delta\varphi_0=0$. What remains, $\Delta g\propto x^{-2\gamma}e^{2x}$, is excluded by its growth.

In $F+\gamma G$ the constants $\varphi_0+\gamma g_0$ cancel. Equations (\ref{T}) and (\ref{moments}) give
\begin{align}
T_1&=\frac\gamma2\mu_3+\frac{\gamma(1+\gamma)}2\mu_2
=\frac{\gamma\mu_2}{4}\left[(2\gamma+3)+2(1+\gamma)\right]\nonumber\\
&=\frac{\gamma(\gamma+1)(2\gamma+1)(4\gamma+5)}8 .
\label{T1}
\end{align}

\subsection{The $p_{3/2}$ channel}

For $\kappa=-2$ let $\vartheta=x\,d/dx$. Multiplied by $x$, (\ref{G}) and (\ref{F}) read
\begin{equation}
F=(\vartheta-x+\gamma)G-x^2p_0,\qquad
(\vartheta+x-\gamma)F=3G-\gamma x^2p_0 .
\label{pair}
\end{equation}
Insert the first in the second. Since $\vartheta(xG)=xG+x\vartheta G$,
\begin{equation}
(\vartheta+x-\gamma)(\vartheta-x+\gamma)G=\vartheta^2G-[x^2-(2\gamma-1)x+\gamma^2]G,
\end{equation}
and $(\vartheta+x-\gamma)x^2p_0=2x^2p_0$. Hence
\begin{equation}
\vartheta^2G-[x^2-(2\gamma-1)x+\lambda^2]G=(2-\gamma)x^2p_0,
\label{second}
\end{equation}
with $\lambda=\sqrt{\gamma^2+3}=\sqrt{4-a^2}$.

The functions $y_n=x^\lambda e^{-x}L_n^{(2\lambda)}(2x)$ reduce the left side to a multiple of $xy_n$. Moving the prefactor through $\vartheta^2$ gives
\begin{equation}
\vartheta^2y_n=x^\lambda e^{-x}\left\{\vartheta^2+2(\lambda-x)\vartheta+(\lambda-x)^2-x\right\}L_n^{(2\lambda)}(2x).
\end{equation}
By Laguerre's equation the first two terms equal $-2nxL_n^{(2\lambda)}$, so $\vartheta^2y_n=[x^2-(2n+2\lambda+1)x+\lambda^2]y_n$. Set $\delta=\lambda-\gamma-1$. The left side of (\ref{second}) acting on $y_n$ is $-2(n+2+\delta)xy_n$. With $G=\sum_ng_ny_n$, division by $x$ and the orthogonality of the $y_n$ yield
\begin{gather}
g_n=-\frac{(2-\gamma)b_n}{2(n+2+\delta)h_n},\qquad b_n=\int_0^\infty y_nxp_0\,dx,\\
h_n=\int_0^\infty y_n^2\,dx=\frac{\Gamma(n+2\lambda+1)}{n!\,2^{2\lambda+1}} .
\end{gather}
The first relation in (\ref{pair}) then gives $F$, and the response is solved.

For $T_2$, that relation gives $F+\gamma G=\vartheta G+(2\gamma-x)G-x^2p_0$. Integration by parts gives
\begin{equation}
\int_0^\infty xp_0\,\vartheta G\,dx=-\int_0^\infty(x^2p_0)'G\,dx=-\int_0^\infty x(2+\gamma-x)p_0G\,dx .
\end{equation}
The terms in $x^2p_0G$ cancel, and (\ref{T}) becomes
\begin{equation}
T_2=\mu_3+2s(2-\gamma)\int_0^\infty xp_0G\,dx
=\mu_3-s(2-\gamma)^2\sum_{n=0}^\infty\frac{b_n^2}{(n+2+\delta)h_n}.
\end{equation}

To find $b_n$, write the Laguerre polynomial by Rodrigues' formula and integrate by parts $n$ times:
\begin{equation}
\int_0^\infty t^\beta e^{-t}L_n^{(\nu)}(t)\,dt=\Gamma(\beta+1)\frac{(\nu-\beta)_n}{n!},
\end{equation}
where $(u)_n=u(u+1)\cdots(u+n-1)$ and $(u)_0=1$. Here $t=2x$, $\beta=\lambda+\gamma+1$ and $\nu=2\lambda$, so $\nu-\beta=\delta$ and
\begin{equation}
b_n=N2^{-(\lambda+\gamma+2)}\Gamma(\lambda+\gamma+2)\frac{(\delta)_n}{n!} .
\end{equation}
Normalization gives $sN^2=2^{2\gamma}/\Gamma(2\gamma+1)$. The powers of two in $sb_n^2/h_n$ combine to $1/8$, and
\begin{equation}
T_2=\mu_3-\frac{(2-\gamma)^2\Gamma(\lambda+\gamma+2)^2}{8\Gamma(2\gamma+1)}
\sum_{n=0}^{\infty}\frac{(\delta)_n^2}{n!(n+2+\delta)\Gamma(2\lambda+1+n)} .
\label{T2}
\end{equation}

\subsection{The coefficient}

At $a=0$, $\gamma=1$, $\lambda=2$ and $\delta=0$. Then $T_1=2\cdot3\cdot9/8=27/4$. In $T_2$ the $n=0$ term alone survives, and $T_2=15/2-3/4=27/4$. Equation (\ref{sumT}) returns $\alpha Z^4=9/2$.

For small $a$,
\begin{equation}
\gamma=1-\frac{a^2}2+\dots,\quad\lambda=2-\frac{a^2}4+\dots,\quad\delta=\frac{a^2}4+\dots
\end{equation}
The logarithmic derivative of (\ref{T1}) at $\gamma=1$ is $1+1/2+2/3+4/9=47/18$, hence
\begin{equation}
T_1=\frac{27}4\left(1-\frac{47}{36}a^2+\dots\right).
\end{equation}
In (\ref{T2}) every term with $n\ge1$ contains $\delta^2$ and is of order $a^4$. The first part is $\mu_3=\frac{15}2(1-\frac{47}{60}a^2)$, from the logarithmic derivative $2/3+2/4+2/5=47/30$. The $n=0$ term is $3/4$ at $a=0$. With $\Psi=\Gamma'/\Gamma$, its relative change divided by $a^2$ is
\begin{equation}
1-\frac32\Psi(5)+\Psi(3)-\frac18+\frac12\Psi(5)
=\frac78-\left(\frac13+\frac14\right)=\frac7{24}.
\end{equation}
The five entries come from $(2-\gamma)^2$, $\Gamma(\lambda+\gamma+2)^2$, $1/\Gamma(2\gamma+1)$, $1/(2+\delta)$ and $1/\Gamma(2\lambda+1)$. Therefore
\begin{equation}
T_2=\frac{27}4-\left(\frac{47}8+\frac7{32}\right)a^2+\dots
=\frac{27}4\left(1-\frac{65}{72}a^2+\dots\right).
\end{equation}
The channels carry $1/3$ and $2/3$ of the nonrelativistic polarizability, so the coefficient is $\frac13\cdot\frac{47}{36}+\frac23\cdot\frac{65}{72}=\frac{28}{27}$:
\begin{equation}
\boxed{\alpha=\frac9{2Z^4}\left[1-\frac{28}{27}\left(\frac Zc\right)^2+O\!\left(\frac{Z^4}{c^4}\right)\right]}
\label{answer}
\end{equation}

Equation (\ref{wrong}) thus contains a little over half of the fall. Comparing (\ref{answer}) with (\ref{closure}) gives
\begin{equation}
D=\frac{4Z^2}9\left(1+\frac{49}{108}a^2+\dots\right),\qquad \frac{28}{27}=\frac7{12}+\frac{49}{108}.
\end{equation}
The rise of $D$ is not purely a rise of excitation energies, because the sum over states behind $\langle z^2\rangle$ includes the negative-energy states of the Dirac Hamiltonian. From $[H,z]=-ic\alpha_z$, with $\alpha_z$ the Dirac matrix, and an energy difference near $-2c^2$, their matrix elements of $z$ are those of $i\alpha_z/(2c)$. Since $\alpha_z^2=1$ and $\alpha_z$ turns the mainly upper ground state into a mainly lower one, these states add $1/(4c^2)$ to $\langle z^2\rangle$, a relative amount $a^2/4$. To $\alpha$ they add only a relative amount of order $a^4$, because of the large denominator. Of the coefficient $49/108$ they therefore supply the amount $1/4$, and the positive-energy spectrum supplies the remaining $11/54$.

\section{Beyond leading order}

Equations (\ref{T1}) and (\ref{T2}) hold for $0<a<1$. Summing the series numerically gives these ratios to $9/(2Z^4)$:
\begin{center}
\begin{tabular}{rcc}
$Z$ & full sum & $1-28a^2/27$\\
1 & 0.999945 & 0.999945\\
20 & 0.97796 & 0.97791\\
50 & 0.8640 & 0.8619\\
80 & 0.6605 & 0.6466
\end{tabular}
\end{center}
In the last three rows the leading law overstates the fall, by little even at $Z=80$. Evaluated at each integer $Z$ from 1 to 137, the ratio stays below one and decreases steadily, reaching 0.045 at $Z=137$. That end is a property of the point-nucleus model: there $\gamma$ is close to zero and a finite nucleus would matter greatly.

\section{The one-electron tin ion}

For $Z=50$, $a=50/137.036=0.36487$, $\gamma=0.93106$, $\lambda=1.96644$ and $\delta=0.03538$. Equations (\ref{T1}) and (\ref{T2}) give $T_1=5.6117$ and $T_2=5.9425$, against $6.75$ without relativity. Then
\begin{equation}
\alpha Z^4=\frac{2(5.6117)+4(5.9425)}9=3.8882 .
\end{equation}
Division by $50^4$ gives $\alpha=6.221\times10^{-7}$ bohr$^3$, or $9.219\times10^{-8}$ \AA$^3$. The nonrelativistic value is $1.0669\times10^{-7}$ \AA$^3$, so the fall is 13.6 percent.

The root-mean-square radius shrinks from 0.018331 to 0.017594 \AA, which multiplies $\langle z^2\rangle$ by 0.921. The mean excitation energy $D$ rises from 30235 to 32233 eV, a factor 1.066. Their quotient is 0.864, as it must be by (\ref{closure}). The tempting argument, which holds $D$ fixed, would stop at a fall of 7.9 percent. The binding energy rises from 34014 to 35229 eV, by 3.6 percent, less than $D$ does.

Three departures of a real ion from the model are estimated here.

\emph{Nuclear size.} Take a uniformly charged sphere of rough radius $5.9\times10^{-5}$ \AA, for mass number 120. Solving the coupled radial equations on a grid in small finite fields, and reading $\alpha$ from the energy, gives a rise of $\alpha$ by 0.019 percent and a fall of the binding energy by 0.0054 percent. The ratio of these relative shifts is 3.55.

\emph{Radiative effects.} The leading logarithm of the Lamb shift, taken here without derivation, lowers the binding energy by the fraction $(8/3\pi c)\,a^2\ln(1/a^2)$, or 0.17 percent. If it acts near the nucleus as the size effect does, the factor 3.55 turns it into a rise of $\alpha$ by about 0.6 percent. Since $\ln(1/a^2)$ is about 2, the omitted non-logarithmic terms may be comparable and of either sign, so this number indicates a possible size and does not settle the sign. It is the largest of the three estimates.

\emph{Recoil.} Let $\eta$ be the ratio of electron to nuclear mass. Without relativity the reduced mass multiplies $\alpha$ by $(1+\eta)^3$. In the frame of the centre of mass the dipole coupling to the relative coordinate is multiplied by $(1+Z\eta)/(1+\eta)$, because the charged nucleus also moves. Together,
\begin{equation}
\frac{\alpha(\eta)}{\alpha(0)}=(1+\eta)(1+Z\eta)^2\simeq1+(2Z+1)\eta ,
\end{equation}
a rise of 0.046 percent for tin with a nuclear mass of 120 atomic mass units.

For tin all three are small beside 13.6 percent. For hydrogen the order is reversed: relativity lowers $\alpha$ by 0.0055 percent, while recoil raises it by 0.16 percent. The statement that $\alpha$ lies below $9/(2Z^4)$ is thus one about a fixed nucleus; with recoil included, hydrogen lies above it.

The result does not carry over to the dielectric response of solid tin or its compounds. There the outer electrons dominate, and their response depends on screening and bonding, both absent here. Neither the size nor the sign of the relativistic change in such a material follows from (\ref{answer}).

Numbers in the example were calculated in double precision.
